The quasiparticle equation and the bounds on its pole strength

Take a system with two spin-up orbitals and suppose that its Dyson equation yields four electron removal and addition energies. In mean field each energy belongs to one orbital and carries weight one. Carried over to the interacting system, that rule gives a total weight of four, although two orbitals can hold a weight of only two. The energies may all be correct and the spectrum still wrong, and with it the electron count obtained by summing the removal weights. What is missing is the strength of each pole of the Green's function, and the self-energy supplies it through its slope in energy.

Consider electrons with a Hermitian Hamiltonian H, a nondegenerate N-electron ground state |0⟩ of energy E₀, and zero temperature. The one-particle basis has M orthonormal orbitals, with annihilators c_p, and is finite, so all spectra are discrete. The Green's function is an M × M matrix depending on a complex energy z:

G_pq(z) = ⟨0|c_p (z + E₀ − H)⁻¹ c_q†|0⟩ + ⟨0|c_q† (z − E₀ + H)⁻¹ c_p|0⟩.

Thus G has the unit of an inverse energy. If angular frequency ω = E/ħ is used instead, each derivative dΣ/dE below becomes (1/ħ) dΣ/dω. A prime always means a derivative with respect to energy.

Insert a complete set of states |s⟩ with N+1 electrons into the first term and with N−1 electrons into the second. For addition, define

ε_s = E_s(N+1) − E₀,  f_s(p) = ⟨0|c_p|s⟩,

and for removal

ε_s = E₀ − E_s(N−1),  f_s(p) = ⟨s|c_p|0⟩.

The first term then has numerator ⟨0|c_p|s⟩⟨s|c_q†|0⟩ = f_s(p) f_s(q)* and denominator z + E₀ − E_s(N+1) = z − ε_s. The second has numerator ⟨0|c_q†|s⟩⟨s|c_p|0⟩, which is again f_s(p) f_s(q)*, and denominator z − E₀ + E_s(N−1) = z − ε_s. Both kinds of term enter with a plus sign:

G(z) = Σ_s f_s f_s† / (z − ε_s).

A state whose amplitude vector f_s vanishes produces no pole and is dropped. The remaining vectors are not normalized, and in general they are not orthogonal, but they satisfy a sum rule. Adding all numerators and removing the complete sets of states gives

Σ_s f_s(p) f_s(q)* = ⟨0|c_p c_q† + c_q† c_p|0⟩ = δ_pq,

so that Σ_s f_s f_s† = 1, the M × M unit matrix.

To define a self-energy we need the inverse of G. Let z = x + iy with y ≠ 0, and let v be any vector. Then

Im(v†Gv) = −y Σ_s |f_s†v|² / |z − ε_s|².

If Gv = 0, the left side vanishes, so every f_s†v vanishes. The sum rule then gives v†v = Σ_s |f_s†v|² = 0. Hence G has no null vector off the real axis and can be inverted there. Its inverse is a rational function of z, which extends to the real axis except at isolated points.

Let h be the one-electron matrix. The Dyson equation is

G = (z − h)⁻¹ + (z − h)⁻¹ Σ G.

Multiplying from the left by z − h gives (z − h)G = 1 + ΣG. Multiplying from the right by G⁻¹ gives

K(z) ≡ G⁻¹(z) = z − h − Σ(z).

Since h contains no electron repulsion, Σ includes the static mean-field part as well as the energy-dependent part. At real z away from its poles, G is Hermitian, and so are K and Σ wherever G can be inverted.

Now let ε be a pole of G at which Σ is regular. This condition matters: if symmetry splits the matrices into independent blocks, one block of Σ may be singular at a pole of G in another block. The argument is then applied to each block separately. A pole of G can also fall by accident on a pole of Σ when there are no such blocks. The slope formula derived below does not cover that case, and the strength must then be taken from the residue of G itself. Near ε we may write

G(z) = R/(z − ε) + G₀ + …,

K(z) = K₀ + (z − ε)K₁ + …,

where R is the residue and

K₀ = ε − h − Σ(ε),  K₁ = 1 − Σ′(ε).

The one in K₁ comes from differentiating z, and the minus sign comes from the place of Σ in K. The product KG must equal the unit matrix at every z, so its term in 1/(z − ε) must vanish:

K₀R = 0.

Every vector u in the range of R therefore satisfies K₀u = 0, or

[h + Σ(ε)] u = ε u.

This is the quasiparticle equation. It is a nonlinear eigenvalue problem, because the matrix must be evaluated at the energy being sought. Its eigenvectors at different roots belong to different Hermitian matrices and need not be orthogonal.

The next order fixes the strength. The product GK also equals one, and its term independent of z − ε reads

RK₁ + G₀K₀ = 1.

Apply this to a solution u. The second term drops out because K₀u = 0, leaving

RK₁u = u.

This relation also gives the converse of the previous result. If u ≠ 0 solves the quasiparticle equation at an energy where Σ is regular, R cannot vanish there, so every such root is a pole of G.

For a simple pole, meaning one with a residue of rank one, R = ff†. Normalize u†u = 1 and write f = √Z u, with an irrelevant phase absorbed in u. Then Z = f†f and R = Z u u†. Substitution gives

Z u (u†K₁u) = u.

The bracket is a number, so Z u†K₁u = 1, and

Z = 1 / [1 − u†Σ′(ε)u].

With a single orbital, or when symmetry makes both h and Σ diagonal, so that u is a single basis orbital, this becomes the scalar formula Z = 1/(1 − dΣ/dE), evaluated at the root. With several orbitals the slope is the expectation value of the matrix Σ′ in u. The orbital is held fixed and is not differentiated.

If the pole is degenerate, let the orthonormal columns of U span the range of R and write R = U r U†. Then RK₁U = U becomes U r (U†K₁U) = U, so r = [U†(1 − Σ′)U]⁻¹. The strength is then a small matrix instead of a number.

The bounds follow at once from the amplitudes. Since a pole requires f ≠ 0, Z = f†f is positive. For the upper bound, take the expectation value of the sum rule in the vector u that belongs to the pole s:

1 = Σ_t |f_t†u|² = Z + Σ_{t≠s} |f_t†u|².

The remaining sum cannot be negative, so

0 < Z ≤ 1.

The same terms show what Z measures. Let c_u = Σ_p u_p* c_p annihilate an electron in the orbital u. For an addition pole, ⟨0|c_u|s⟩ = u†f = √Z, so Z is the squared overlap between c_u†|0⟩ and the true state |s⟩. For a removal pole it is the squared overlap between c_u|0⟩ and |s⟩. These two states are not normalized: c_u|0⟩ has squared norm n_u = ⟨0|c_u†c_u|0⟩ and c_u†|0⟩ has squared norm 1 − n_u, so a removal pole has Z ≤ n_u and an addition pole has Z ≤ 1 − n_u. Strength is therefore lost in two ways. The orbital u may be only partly filled (for removal) or only partly empty (for addition) in the ground state, and taking an electron out of u or putting one in may produce a mixture of several many-body states.

The bound must also be visible in the self-energy, where it requires u†Σ′u ≤ 0. To see why the slope has this sign, collect the amplitudes as the columns of a matrix F. The sum rule is FF† = 1, so the M rows of F are orthonormal. Add further orthonormal rows Q until the whole matrix W, with F above Q, is square and unitary. With ε̂ denoting the diagonal matrix of pole energies, define

B = W ε̂ W† = [ A  V ; V†  D ],

where the semicolon separates the block rows. The block A acts in the orbital space, D acts in the added space, and V connects them. Both A and D are Hermitian. The added space can be rotated to make D diagonal, with eigenvalues d_k.

Because W is unitary, (z − B)⁻¹ = W(z − ε̂)⁻¹W†. Its upper left block is F(z − ε̂)⁻¹F† = G(z). To find that block in another way, solve (z − B)(x, y) = (b, 0):

(z − A)x − Vy = b,

−V†x + (z − D)y = 0.

The second line gives y = (z − D)⁻¹V†x. Inserting it into the first gives

[z − A − V(z − D)⁻¹V†] x = b.

Since x = Gb for every b, the square bracket is G⁻¹. Comparison with z − h − Σ yields

Σ(z) = A − h + V(z − D)⁻¹V†.

The first part, A − h, is static. The second describes excursions into the added space, which completes the orbital space to one dimension per pole term. Its levels d_k need not have a definite electron number, because a row of Q can have entries at both removal and addition poles. In the two-site model below, each level mixes states with N − 1 and N + 1 electrons. Differentiating the inverse supplies a minus sign:

Σ′(E) = −V(E − D)⁻²V†.

For real E away from the poles of Σ, and for any vector w,

w†Σ′(E)w = −‖(E − D)⁻¹V†w‖² ≤ 0.

The denominator 1 − u†Σ′u is therefore at least one, which proves the bounds a second time. Equality Z = 1 requires (ε − D)⁻¹V†u = 0, hence V†u = 0. The orbital then does not couple to the added space and feels only the static part of Σ. A static self-energy can move an energy a long way, but it leaves the strength at one.

The lost weight can be located. The column of W that belongs to the pole is a normalized eigenvector (f, g) of B. The lower row of the eigenvalue equation is V†f + Dg = εg, so g = (ε − D)⁻¹V†f. Its squared norm is −f†Σ′f = −Z u†Σ′u. Normalization, f†f + g†g = 1, becomes

Z (1 − u†Σ′u) = 1,

which is the strength formula again. The weight in the orbital space is Z, and the weight in the added space is 1 − Z.

One orbital of energy a coupled by v to one level of energy d shows the limits. Here Σ(z) = |v|²/(z − d), taking a as the complete static energy. The roots obey (ε − a)(ε − d) = |v|², and

Z = 1 / [1 + |v|²/(ε − d)²].

If the root lies far from d compared with |v|, then Z ≈ 1 − |v|²/(ε − d)², close to one. If a = d, the roots are a ± |v| and each has Z = 1/2. It is then arbitrary to call one the quasiparticle and the other a satellite. Both are solutions of the same equation, and the names describe only how the weight is shared.

The sign of the slope also limits the number of roots. Between two neighbouring poles of Σ, and likewise below the lowest and above the highest, the difference Σ(E₂) − Σ(E₁) with E₂ > E₁ has no positive eigenvalue. By the minimum-maximum principle, each ordered eigenvalue λ_n(E) of h + Σ(E) then cannot rise. The function E − λ_n(E) therefore grows at least as fast as E and has at most one zero in the interval. A root search can take each interval and each ordered eigenvalue in turn. It finds every pole of G except one that coincides with a pole of Σ. Its completeness can be checked by the trace of the sum rule, which for simple poles reads Σ_s Z_s = M.

A two-site Hubbard model with two electrons makes these statements concrete. The site energies are 0 and 1 eV, the hopping matrix element is −1 eV, and two electrons on the same site repel with U = 4 eV. These are chosen model parameters. Only spin-up amplitudes are considered, so M = 2 and

h = [ 0  −1 ; −1  1 ] eV.

Diagonalization in the full many-body space of this model gives a two-electron ground energy of 0.14048 eV. The lowest one-electron energy is −0.61803 eV. The highest removal energy is therefore

ε = 0.14048 − (−0.61803) = 0.75851 eV,

or 1.215 × 10⁻¹⁹ J. It can be compared with the Dyson equation. At this energy the self-energy obtained by inverting G is

Σ(ε) = [ 3.7097  −1.7691 ; −1.7691  2.3567 ] eV,

and the normalized orbital is u = (0.68425, 0.72925). Adding h changes the off-diagonal element to −2.7691 eV and the lower diagonal element to 3.3567 eV. The two rows of [h + Σ(ε)]u are, in eV,

3.7097 × 0.68425 − 2.7691 × 0.72925 = 0.519,

−2.7691 × 0.68425 + 3.3567 × 0.72925 = 0.553.

The right side, εu, has components 0.7585 × 0.68425 = 0.519 and 0.7585 × 0.72925 = 0.553, so the equation is satisfied to the digits shown.

The slope matrix at the same energy has no unit:

Σ′(ε) = [ −1.4140  0.9176 ; 0.9176  −0.8445 ].

Its off-diagonal elements are positive, which does not conflict with the bound, since the bound concerns expectation values. In the orbital u,

u†Σ′u = 0.68425² × (−1.4140) + 2 × 0.68425 × 0.72925 × 0.9176 + 0.72925² × (−0.8445)

= −0.6620 + 0.9157 − 0.4491 = −0.195.

Hence

Z = 1/(1 + 0.195) = 0.837.

The many-body amplitudes and a contour integral of G around the pole give the same strength. The remaining 0.163 lies in the added space.

All four roots are listed here:

ε = −1.478 eV, Z = 0.163 (removal)
ε = 0.759 eV, Z = 0.837 (removal)
ε = 4.241 eV, Z = 0.837 (addition)
ε = 6.478 eV, Z = 0.163 (addition)

The strengths add up to two, the number of spin-up orbitals, and not to four. The removal strengths alone add up to Σ_p⟨c_p†c_p⟩ = 1, the number of spin-up electrons. With just two removal poles, this is why the hidden weight of one equals the strength of the other.

The addition poles mirror the removal poles, even though the sites are inequivalent. For each spin, replace c₁ by c₂† and c₂ by −c₁†. The hopping is unchanged, n₁ becomes 1 − n₂, and n₂ becomes 1 − n₁. Collecting the constants shows that H becomes H + (2 − N̂)(1 eV + U), where N̂ counts the electrons. In the two-electron space H is unchanged, so the nondegenerate ground state maps onto itself up to a phase. Removal and addition are exchanged with equal strengths, and each pair of energies adds up to 1 eV + U = 5 eV.

The self-energy has poles at −0.622 and 5.622 eV. They divide the energy axis into intervals containing one, two and one roots, within the limit of two per interval. The lower satellite is 0.86 eV from the nearest pole of Σ, and the main removal state is 1.38 eV from it. Distance alone does not account for their different strengths. Writing v_k for the columns of V, we have

−u†Σ′u = Σ_k |v_k†u|²/(ε − d_k)².

With equal couplings |v_k†u|² for the two states, the satellite's slope could be larger by a factor of at most (1.38/0.86)² ≈ 2.6. The computed slopes, −5.12 and −0.195, differ by a factor of 26. The rest must come from the different couplings of the two orbitals.

Changing the repulsion while keeping the other parameters fixed gives these values for the highest removal state:

U = 0: ε = −0.618 eV, Z = 1.000
U = 2 eV: ε = 0.295 eV, Z = 0.940
U = 4 eV: ε = 0.759 eV, Z = 0.837
U = 6 eV: ε = 1.000 eV, Z = 0.758

At U = 0 the self-energy vanishes and the mean-field weight of one is recovered. At the three finite values sampled, the strength falls as the repulsion grows.

The bounds have been proved for the self-energy of a Hermitian many-body problem at real, undamped poles. In an extended system the discrete energies can merge into a continuum, and a quasiparticle may then be a peak of finite width. The real part of Σ need not fall with energy there. For one hidden level with width γ > 0,

Σ(E) = |v|²/(E − d + iγ),

Re Σ(E) = |v|²(E − d)/[(E − d)² + γ²].

At E = d the slope of the real part is +|v|²/γ². The expression 1/(1 − Re Σ′) then exceeds one if |v| < γ, and is negative if |v| > γ. In the two-site model the same effect appears when Σ is evaluated at 5.622 eV plus an imaginary energy of 0.5 eV. In the orbital u used above, the real slope is 15.7, and the expression gives −0.068. This number is not a pole strength: the chosen energy is not a root, and the imaginary part is an artificial broadening.

An approximate self-energy needs a similar check. If the coefficient of one of its poles is negative, say −w/(E − d) with w > 0, that pole contributes +w/(E − d)² to the slope. The total slope may then be positive and the computed Z may leave the allowed interval. If the coefficient matrices of all poles are positive semidefinite and the static part is Hermitian, the slope argument applies unchanged, and each real root at which Σ is regular has a strength between zero and one. This secures the bounds, but not the accuracy of the energies. The numerical check checks the block form, the roots and the strengths numerically for the two-site model.

Table of computed values

```
site energies: 0.0, 1.0 eV; hopping 1.0 eV; repulsion 4.0 eV
ground energy, 2 electrons: 0.14048 eV
energies, 1 electron (eV): [-0.61803  1.61803]
energies, 3 electrons (eV): [4.38197 6.61803]
down-spin occupations, sites 1 and 2: [0.53187 0.46813]
static self-energy, diagonal (eV): [2.12748 1.87252]
poles of self-energy (eV): [-0.6221  5.6221]
largest slope eigenvalue found on grid: -0.02147
root (eV) | slope u.Sigma'.u | Z slope | Z contour | Z amplitude
 -1.47756 |  -5.11954 | 0.16341 | 0.16341 | 0.16341
  0.75851 |  -0.19533 | 0.83659 | 0.83659 | 0.83659
  4.24149 |  -0.19533 | 0.83659 | 0.83659 | 0.83659
  6.47756 |  -5.11954 | 0.16341 | 0.16341 | 0.16341
sum of all Z: 2.00000
highest removal state in detail:
energy: 0.75851 eV = 1.21527e-19 J
orbital u: [0.68425 0.72925]
Sigma (eV): 11 3.70968, 12 -1.76908, 22 2.35673
Sigma' (no unit): 11 -1.41399, 12 0.91764, 22 -0.84445
Z: 0.83659; hidden weight: 0.16341
repulsion (eV) | highest removal energy (eV) | Z
0.0 | -0.61803 | 1.00000
2.0 | 0.29463 | 0.94045
4.0 | 0.75851 | 0.83659
6.0 | 0.99955 | 0.75784
broadened self-energy: E = 5.62210 eV, width = 0.5 eV
real slope there: 15.71039; 1/(1 - slope): -0.06798
```
